Exponential thickness law for the hybridization gap of a topological-insulator film

**1. What dimensions and symmetry fix**

A film occupies 0 < z < L. At zero in-plane momentum, take for one spin block the two-orbital Hamiltonian

H = (−M + Bk²)τz + Akτx, k = −i d/dz,

with M, A, B > 0. The Pauli matrices τ act on the two orbitals. M is an energy, A an energy times a length, and B an energy times a length squared; ħ is absorbed in them. The sign of −M against +Bk² makes the gap inverted. The gap Δ between the two levels nearest zero must therefore have the form

Δ = M F(A²/(BM), ML/A).

Symmetry restricts F. The matrix τy anticommutes with both τz and τx, hence with H. If ψ has energy E, τyψ has energy −E, so levels come in pairs ±E. Since τy acts locally, the partner of a surface state lies on the same surface. If a surface has only one bound state, as section 3 will confirm at E = 0, that state must be its own partner and sit at E = 0. Two surfaces can leave zero only by coupling to each other, giving ±E₀ and Δ = 2E₀. The coupling arises because the tail of one surface state fails to vanish at the opposite wall. If that tail falls as e^(−λz), the expected form is

Δ = M g(A²/(BM)) e^(−λL).

It remains to find λ and g, and the conditions under which the form holds.

**2. Chiral form, and the simplest film**

Since τzτx = iτy, we have τx = iτzτy, and H can be written with τz in front:

H = τz(−M − B∂² + Aτy∂), ∂ = d/dz.

Let χ± = (1, ±i)/√2, so that τyχ± = ±χ± and τzχ± = χ∓. Write ψ = uχ₊ + vχ₋. Then Hψ = Eψ becomes

Qu = Ev, Q†v = Eu,
Q = −B∂² + A∂ − M, Q† = −B∂² − A∂ − M.

The simplest case is B → 0, where Q = A∂ − M. One boundary condition per wall survives. Near z = 0 and at E = 0, the component v has a solution e^(−Az/B) that dies within a vanishing distance, so v can jump to zero at the wall at no cost. The component u has no solution of that kind there, so u(0) = 0 remains. By reflection, v(L) = 0 remains at the other wall.

Applying Q† to Qu = Ev gives

(−A∂ − M)(A∂ − M)u = −A²u″ + M²u = E²u.

With u(0) = 0 this gives u = sinh γz and E² = M² − A²γ². The condition v(L) = 0 means Au′ = Mu at z = L, that is

tanh γL = Aγ/M.

A nonzero real γ exists when ML/A > 1. Inserting the condition into E²,

E² = M²(1 − tanh²γL), so E₀ = M/cosh γL.

For ML/A ≫ 1, tanh γL → 1 and γ → M/A. The difference (M/A − γ)L vanishes as 2(ML/A)e^(−2ML/A), so γ may be replaced by M/A in the exponent:

Δ → 4M e^(−ML/A).

This has the form of section 1 with g = 4. As L → ∞ the gap vanishes, as two isolated surfaces require.

**3. One surface with B restored**

Now both components vanish at each wall. For a half-space z > 0 at E = 0, try e^(−λz)χ₋. Since τy = −1,

−M − Bλ² + Aλ = 0, or Bλ² − Aλ + M = 0.

Define κ = A/(2B) and μ = √(κ² − M/B). The roots are

λ₁ = κ − μ, λ₂ = κ + μ, λ₁λ₂ = M/B.

Both have positive real part, so a combination can vanish at the wall and decay inside:

f(z) = e^(−λ₁z) − e^(−λ₂z).

For χ₊ the sign of A is reversed and both exponentials grow; there is no bound state. Each surface thus carries one chirality, χ₋ at z = 0 and χ₊ at z = L.

The edge decay is monotonic when the roots are real. Take them distinct, leaving the equal case to section 6:

A² > 4BM.

Then f rises from zero at the wall, passes one maximum and falls without a node. For A² < 4BM the roots are complex and f oscillates under its envelope. In the limit A² ≫ 4BM, λ₁ → M/A and λ₂ → A/B, which are the slow decay and the thin wall layer of section 2.

**4. The film: inverting Q**

From Qu = Ev and Q†v = Eu, the positive energies are the singular values of Q. The smallest, E₀, is small and hard to approximate directly. Its inverse is large: 1/E₀ is the greatest singular value of Q⁻¹, that is, the operator norm ‖Q⁻¹‖.

To invert Q, solve Qu = h with u = e^(κz)w. Then

u′ = e^(κz)(w′ + κw), u″ = e^(κz)(w″ + 2κw′ + κ²w).

Because A = 2Bκ, the first-derivative terms cancel. The terms in w add up to −Bκ² + 2Bκ² − M = Bκ² − M = Bμ², leaving

−Bw″ + Bμ²w = e^(−κz)h, w(0) = w(L) = 0.

The Green function of this equation is built from sinh μz, which vanishes at 0, and sinh μ(L − z), which vanishes at L. Its slope must jump by −1/B at z = z′, which fixes the factor. Restoring the exponentials, the kernel of Q⁻¹ is

G(z,z′) = e^(κ(z−z′)) sinh(μz_<) sinh(μ(L−z_>)) / (Bμ sinh μL),

where z_< and z_> are the smaller and larger of z and z′.

For z > z′ this is a product of a function of z and a function of z′. Extend that product to all z and z′ and call it R:

R(z,z′) = a(z)b(z′)/(Bμ sinh μL),
a(z) = e^(κz) sinh μ(L−z), b(z) = e^(−κz) sinh μz.

The remainder K = G − R is zero for z > z′. For z < z′ we need the identity

sinh p sinh(ℓ−q) − sinh q sinh(ℓ−p) = −sinh(q−p) sinh ℓ,

which follows by expanding sinh(ℓ−q) and sinh(ℓ−p); the terms in cosh ℓ cancel. With p = μz, q = μz′ and ℓ = μL,

K(z,z′) = −e^(−κ(z′−z)) sinh μ(z′−z)/(Bμ), z < z′.

The thickness has dropped out of K. All the exponential growth of Q⁻¹ sits in the single product R.

The size of K is bounded as follows. K depends only on t = z′ − z, so it is a sum of shifts by t, each of norm at most 1. Hence

‖K‖ ≤ ∫₀^∞ e^(−κt) sinh μt dt/(Bμ)
= (1/λ₁ − 1/λ₂)/(2Bμ) = 1/(Bλ₁λ₂) = 1/M.

The third step uses λ₂ − λ₁ = 2μ. Let E_R = 1/‖R‖. The triangle inequality for norms gives

|1/E₀ − 1/E_R| ≤ 1/M.

It also limits the other levels. Any function orthogonal to b is annihilated by R, so on it Q⁻¹ acts as K and enlarges by at most 1/M. The second singular value of Q⁻¹ is then at most 1/M, and every level other than ±E₀ has |E| ≥ M. The film has at most one pair of levels inside the window |E| < M.

**5. The exponential law**

The norm of R is the product of the norms of a and b divided by Bμ sinh μL. Replacing z by L − z shows that ‖a‖ = e^(κL)‖b‖. With I(L) = ‖b‖²,

E_R = Bμ sinh(μL) e^(−κL)/I(L).

Using sinh²x = (cosh 2x − 1)/2,

I(L) = ∫₀ᴸ e^(−2κz) sinh²μz dz
= ¼[(1−e^(−2λ₁L))/(2λ₁) + (1−e^(−2λ₂L))/(2λ₂) − (1−e^(−2κL))/κ].

As L → ∞, 1/(2λ₁) + 1/(2λ₂) = κ/(λ₁λ₂), so

I → ¼[κ/(λ₁λ₂) − 1/κ] = (κ² − λ₁λ₂)/(4κλ₁λ₂) = Bμ²/(4κM),

because κ² − λ₁λ₂ = μ². For μL ≫ 1, sinh μL → e^(μL)/2, and

E_R → Bμ · ½e^(μL) · e^(−κL) · 4κM/(Bμ²) = (2κM/μ)e^(−λ₁L).

The bound of section 4 makes the relative difference between E₀ and E_R vanish with E_R/M. Since κ/μ = A/√(A² − 4BM),

Δ → [4AM/√(A² − 4BM)] e^(−λ₁L),
λ₁ = [A − √(A² − 4BM)]/(2B).

The slower of the two decay constants governs the gap, and it appears once: the gap is linear in the amplitude of the tail and not in its density. For A² ≫ 4BM the result returns to 4M e^(−ML/A), as found in section 2.

The functions in R also identify the states. Apart from a constant, b is e^(−λ₁z) − e^(−λ₂z), the left surface mode, and a is its mirror image. To leading order the two levels are (âχ₊ ± b̂χ₋)/√2, where the hat denotes normalization: equal mixtures of the two surfaces.

Two corrections matter in thinner films. Replacing sinh μL by an exponential makes a relative error e^(−2μL), and the law then lies above E_R unless the change of I(L) outweighs it. The kernel K is negative while a and b are positive, so to first order in K it lowers 1/E₀ and raises E₀ above E_R.

**6. Equal and complex roots**

The prefactor diverges at A² = 4BM, because μL ≫ 1 cannot hold there. Taking μ → 0 at fixed L instead, sinh μL → μL and I → μ²∫z²e^(−2κz)dz → μ²/(4κ³) for κL ≫ 1. Hence

Δ → 8Bκ³L e^(−κL).

The gap is now an exponential multiplied by L. The bound 1/M on K survives, since its value does not contain μ.

For A² < 4BM put μ = iq. Then sinh μz/μ becomes sin qz/q, and ‖K‖ ≤ 1/(Bqκ), still independent of L. The integral is ∫₀^∞ e^(−2κz)sin²qz dz = q²/(4κ(κ²+q²)), which gives

Δ → [8Bκ(κ²+q²)/q] |sin qL| e^(−κL).

The gap closes at qL = nπ. This is not an artefact of the large-L limit. Under the substitution of section 4, Q has the eigenvalues B(nπ/L)² + Bμ², and with μ² = −q² one of them is zero when qL = nπ. For real μ all of them are positive, so the gap does not close at any finite thickness. That is the physical content of the monotonic condition.

**7. In-plane momentum**

The gap so far is the splitting at k∥ = 0. To see whether it is the smallest gap, restore spin s and in-plane motion:

H = (−M + Bk² + B₂k∥²)τz + Akτxsz + A₂τx(kₓsₓ + k_y s_y),

with B₂ > 0. The last term anticommutes with the first through τ and with the second through s. The cross terms in H² vanish, and

E² = E₀(M − B₂k∥²)² + A₂²k∥²,

where E₀(M′) is the film level for mass parameter M′. Changing M by δ changes H by δτz, which has norm |δ|, so E₀ changes by at most |δ|. If B₂k∥² ≤ E₀, then

E² ≥ (E₀ − B₂k∥²)² + A₂²k∥² ≥ E₀² + (A₂² − 2B₂E₀)k∥².

If B₂k∥² > E₀, then E² ≥ A₂²k∥² > A₂²E₀/B₂. In both ranges

A₂² ≥ 2B₂E₀

is sufficient for the minimum to lie at k∥ = 0. For B₂ → 0 it holds for any A₂, and the surfaces form a Dirac band with mass energy Δ/2.

**8. Numbers for a film a few nanometres thick**

Take the round values M = 0.2 eV, A = 0.3 eV nm and B = 0.1 eV nm². Then A² = 0.090 and 4BM = 0.080 eV² nm², so the decay is monotonic, though narrowly. Further,

κ = 0.3/0.2 = 1.5 nm⁻¹, μ = √(2.25 − 2) = 0.5 nm⁻¹,
λ₁ = 1.0 nm⁻¹, λ₂ = 2.0 nm⁻¹,
prefactor = 4 × 0.3 × 0.2/√0.010 = 2.4 eV.

At 4 nm the law gives 2.4 eV × e^(−4) = 44.0 meV. For comparison, H was diagonalized numerically, with each component expanded in 48 polynomials that vanish at both walls. The gaps in meV are:

L (nm) | diagonalized | 2E_R | exponential
2 | 381.8 | 309.0 | 324.8
3 | 122.5 | 115.1 | 119.5
4 | 43.9 | 43.2 | 44.0
5 | 16.1 | 16.1 | 16.2
6 | 5.94 | 5.93 | 5.95
8 | 0.805 | 0.805 | 0.805

Relative to the diagonalized gap, the exponential is 15% low at 2 nm, 2% low at 3 nm and within 0.4% from 4 nm on. Both the exponential and the true gap lie above 2E_R at 4 nm, for the two separate reasons given in section 5. The two shifts are nearly equal there, so the exponential is closer than 2E_R. It is also closer at 2 and 3 nm, but at 5 and 6 nm 2E_R is the better of the two. The bound of section 4 places the 4 nm gap between 39.0 and 48.5 meV. At 5 nm the lowest positive state has weight 0.4998 on each surface mode.

With A₂ = 0.4 eV nm and B₂ = 0.5 eV nm², A₂² = 0.16 eV² nm², against 2B₂E₀ = 0.061 at 3 nm. The minimum gap is at k∥ = 0 there and in thicker films. At 2 nm, 2B₂E₀ = 0.19 and the sufficient condition fails, so the argument of section 7 does not settle whether the table entry, which is the splitting at k∥ = 0, is also the smallest gap.

The gap equals the thermal energy at 300 K, 25.9 meV, at

L = ln(2400/25.85)/(1.0 nm⁻¹) = 4.5 nm.

Lowering A to 0.2 eV nm, with M and B held fixed, gives κ = q = 1 nm⁻¹. The gap then closes at 3.14 nm and is 14.4 meV at 4.71 nm. A film can thus gain a gap by becoming thicker once the decay oscillates.

**9. What the model leaves out**

Each effect below is added alone to the 4 nm film, whose reference gap is 43.9 meV. The first three values come from the same kind of diagonalization.

Electron-hole asymmetry, a term Dk² with D = 0.02 eV nm², raises the gap to 46.6 meV.

A field of 0.1 MV/cm inside the film raises the splitting at k∥ = 0 to 47.8 meV. The potential difference U between the surface modes is diagonal in χ±, while their coupling is off-diagonal, so in the two-level picture the splitting is √(Δ² + U²). The smallest gap over all k∥ hardly changes, however. The field shifts the two surface Dirac cones by ±U/2, they cross near A₂k∥ = U/2, and the coupling opens a gap close to Δ there.

Finite barriers matter more. With 2 nm of ordinary insulator on each side, of half-gap 1.5 eV and the same A and B, the gap falls to 26.2 meV, or 40% lower. In the exponential law this is equivalent to 0.5 nm of extra thickness.

Discrete layers can change the law itself. On a chain of spacing a, with the walls on the sites just outside the film, Q has diagonal elements 2B/a² − M and off-diagonal elements −B/a² ± A/(2a). A zero mode multiplies by a factor ρ from site to site, and the product of its two factors is a ratio of the off-diagonal elements. This is negative when κa > 1, so one factor alternates in sign. Monotonic decay is lost once that factor is large enough: with the present M, A and B it survives at a = 0.8 nm but not at 0.9 nm. For a = 0.2 nm, κa = 0.3 and the gap is 42.8 meV. For a = 1 nm, κa = 1.5 and the gap is zero at 4 nm but 19.3 meV at 5 nm. The exact zero needs a coincidence of these parameters: 2B/a² = M, so the diagonal vanishes, and a matrix of this form with three sites has zero determinant.

Doping hides the gap without removing it. A density of 10¹² cm⁻² in the doubly degenerate upper band gives k_F = √(2π × 0.01 nm⁻²) = 0.25 nm⁻¹. With A₂ and B₂ as in section 8, the dispersion of section 7 puts the Fermi level 106 meV above mid-gap, while the band edge is at 22 meV.

The parameters are of the rough size used for tetradymite tellurides and selenides, whose layers are about 1 nm thick. They do not describe a particular compound. Parameter sets for these materials differ considerably, and the commonly used bulk sets for Bi₂Se₃, Bi₂Te₃ and Sb₂Te₃ have A² < 4BM, so that within this model they follow the oscillating law of section 6 and not the monotonic one; in the example, lowering A by 6% is enough to cross the line. The decay lengths, 1.0 and 0.5 nm, do not exceed one layer, so the continuum assumption is doubtful here. In the two chains above, discreteness lowers the 4 nm gap by about 2.5% for the fine spacing and removes it for the coarse one. The thickness of 4.5 nm is therefore a result of the continuum model with hard walls, not a design figure for a real film. Monotonic decay alone does not secure it: on a chain with a = 0.8 nm the decay is still monotonic, but the 4 nm gap is only 29 meV. Nor do fairly high barriers: with a half-gap of 5 eV outside the continuum film, the 4 nm gap is 33 meV. With the softer barriers above, the gap at 4 nm is already down to about the thermal energy.
